\section*{Why Trap-Assisted Auger Capture Can Pass for Radiative Recombination}

\section{What scaling fixes}

A deep trap recombines an electron with a hole in two steps: it captures one carrier, then the other. Let $N$ be the trap density, and let the free electron and hole densities be equal, $n=p$. Write the capture rate of electrons per empty trap as $an$ and that of holes per filled trap as $bn$, with $a$ and $b$ in $\mathrm{cm^3/s}$. If the traps act independently and thermal emission is negligible, the steady loss per volume and time must have the form
\begin{equation}
R_t=N\,n\,f(a,b),\qquad f(\lambda a,\lambda b)=\lambda f(a,b).
\end{equation}
The scaling property holds because $a$ and $b$ are the only quantities that set a time scale: speeding up both captures by $\lambda$ speeds up the cycle by $\lambda$. Exchanging the labels electron and hole also requires $f(a,b)=f(b,a)$.

In ordinary multiphonon capture $a$ and $b$ are constants, so $R_t\propto Nn$. In Auger capture the released energy goes to a second free carrier, whose presence supplies another factor $n$. If both captures are of this kind, $a$ and $b$ are proportional to $n$, hence $f\propto n$ and
\begin{equation}
R_t\propto N n^2 .
\end{equation}
Radiative recombination, $Bn^2$, has the same power because it needs one electron and one hole. Band-to-band Auger recombination needs three free carriers and gives $Cn^3$. In trap-assisted Auger capture a trap of fixed density takes the place of the third carrier.

Scaling does not say what happens when the two captures differ in kind. That case requires the rate of the full cycle.

\section{The rate of the full cycle}

Let both mechanisms act in each step, with constant coefficients:
\begin{equation}
a=C_n+T_n n,\qquad b=C_p+T_p n .
\end{equation}
Here $C_n,C_p$ describe multiphonon capture and $T_n,T_p$ Auger capture, each $T$ summed over electrons and holes as the carrier that takes the energy.

Let $m$ be the density of electron-filled traps, and let $n_1,p_1$ be the free densities in an equilibrium in which half the traps are filled. For nondegenerate carriers, detailed balance fixes the emission coefficients as $an_1$ and $bp_1$. The net electron and hole captures are
\begin{align}
U_n&=a\,[\,n(N-m)-n_1m\,],\\
U_p&=b\,[\,pm-p_1(N-m)\,].
\end{align}
In steady state $U_n=U_p$. Collecting the terms in $m$ gives
\begin{equation}
m=N\frac{an+bp_1}{Q},\qquad N-m=N\frac{an_1+bp}{Q},
\end{equation}
with $Q=a(n+n_1)+b(p+p_1)$. Inserting these in $U_n$, the terms $\pm a\,n\,n_1$ cancel:
\begin{equation}
R_t=N\,\frac{ab\,(np-n_1p_1)}{a(n+n_1)+b(p+p_1)} .
\end{equation}
For $n=p\gg n_1,p_1$ this becomes
\begin{equation}
R_t=N n f,\qquad f=\frac{ab}{a+b}.
\label{eq:f}
\end{equation}
The waiting times of the two steps add, so the slower step controls the cycle. Equal densities require doping and trapped charge to be small compared with $n$.

\section{Separating the powers of density}

Define $S=T_n+T_p$, $\sigma=a+b=\sigma_0+Sn$ and $\sigma_0=C_n+C_p$. The combination
\begin{equation}
D=T_nb-T_pa=T_nC_p-T_pC_n
\end{equation}
does not depend on $n$, because the terms $T_nT_pn$ cancel. Solving $a+b=\sigma$ together with $T_nb-T_pa=D$ gives
\begin{equation}
a=\frac{T_n\sigma-D}{S},\qquad b=\frac{T_p\sigma+D}{S}.
\end{equation}
Multiplying these and dividing by $\sigma$,
\begin{equation}
f=\frac{1}{S^2}\left[T_nT_p\,\sigma+D(T_n-T_p)-\frac{D^2}{\sigma}\right].
\label{eq:exact}
\end{equation}
For $Sn<\sigma_0$ the last term can be expanded:
\begin{equation}
\frac1\sigma=\frac1{\sigma_0}-\frac{Sn}{\sigma_0^2}+\frac{S^2n^2}{\sigma_0^3}-\dots
\end{equation}
The constant part of $f$ is its value at $n=0$, namely $C_nC_p/\sigma_0$. The coefficient of $n$ is
\begin{align}
k&=\frac{T_nT_p}{S}+\frac{D^2}{S\sigma_0^2}
=\frac{T_nT_p\sigma_0^2+(T_nC_p-T_pC_n)^2}{S\sigma_0^2}\nonumber\\
&=\frac{T_nC_p^2+T_pC_n^2}{(C_n+C_p)^2}.
\end{align}
In the last step the cross terms $\pm2T_nT_pC_nC_p$ cancel and the rest contains a factor $S$. The coefficient of $n^2$ in $f$ is $-D^2/\sigma_0^3$. Therefore
\begin{equation}
R_t=N\left[\frac{C_nC_p}{\sigma_0}\,n+k\,n^2-\frac{D^2}{\sigma_0^3}\,n^3+\dots\right].
\label{eq:series}
\end{equation}

A fit of the total loss to $An+B_{\rm fit}n^2+C_{\rm fit}n^3$ therefore returns, to this order,
\begin{equation}
B_{\rm fit}=B+Nk,\qquad C_{\rm fit}=C-\frac{ND^2}{\sigma_0^3}.
\end{equation}
The trap contributes to the first two coefficients and, unless $D=0$, also to the third. In this model none of its contributions emits light.

\section{Which capture step must have the Auger channel}

Suppose electron capture is the slow step, $C_n\ll C_p$, and the terms in $T_p$ are small. Then $k\simeq T_n$: an Auger channel in the slow step enters almost in full. In $k$, an Auger channel in the fast step is suppressed by $(C_n/C_p)^2$, since accelerating a step that is already fast hardly shortens the cycle. At higher density the corresponding factor is $\partial f/\partial b=a^2/(a+b)^2$, which grows with $n$ if $D>0$, that is, if Auger capture raises $a$ by a larger factor than $b$.

At formally unlimited density there are two cases. If $T_n$ and $T_p$ are both nonzero, Eq.~(\ref{eq:exact}) gives
\begin{equation}
R_t\to N\frac{T_nT_p}{T_n+T_p}\,n^2 .
\end{equation}
If $T_p=0$, then $b=C_p$ while $a$ grows without bound, so $f\to C_p$ and $R_t\to NC_pn$. The loss returns to a linear law. The statement that the rate scales as $Nn^2$ at high injection thus needs a condition: either Auger capture dominates multiphonon capture in both steps, or the density lies in the window where Auger capture dominates the slow step and that step still limits the cycle. With the coefficients of the next section, the exponent dips to about 1.6 between these two ranges, near $4\times10^{20}\,\mathrm{cm^{-3}}$. That density is strongly degenerate, so this dip is a property of the model with constant coefficients. If the slow step remains much the slower one at all densities, so that $T_n\ll T_p$ as well, at most a shallow dip is left, no deeper than about $T_n/(4T_p)$.

\section{Weighing the terms in an InGaN layer}

Take a nonpolar blue InGaN layer at $300\,\mathrm K$, treated as bulk, with a gap of $2.7\,\mathrm{eV}$. Rough values are $B=2.0\times10^{-11}\,\mathrm{cm^3/s}$ and $C=5.0\times10^{-31}\,\mathrm{cm^6/s}$. The trap is a model level $0.8\,\mathrm{eV}$ above the valence band, neutral when empty, with $N=10^{17}\,\mathrm{cm^{-3}}$ and
\begin{align}
C_n&=10^{-11},& C_p&=10^{-8}\ \mathrm{cm^3/s},\nonumber\\
T_n&=5\times10^{-29},& T_p&=10^{-29}\ \mathrm{cm^6/s}.
\end{align}

Auger capture of electrons overtakes multiphonon capture at $C_n/T_n=2\times10^{17}\,\mathrm{cm^{-3}}$. The expansion holds below $\sigma_0/S=1.7\times10^{20}\,\mathrm{cm^{-3}}$. Below this interval, at $10^{17}\,\mathrm{cm^{-3}}$, the local exponent of the trap loss is 1.33. Well inside it the loss is nearly quadratic, with exponents of 1.83 at $10^{18}$ and 1.93 at $10^{19}\,\mathrm{cm^{-3}}$. At the last density $T_nn/a=0.98$, but the finite speed of hole capture multiplies this by $b/(a+b)=0.95$, which leaves the exponent short of 2.

The hidden term is $Nk=5.0\times10^{-12}\,\mathrm{cm^3/s}$. A relative least-squares fit to noise-free rates from $10^{17}$ to $10^{19}\,\mathrm{cm^{-3}}$ returns $A=1.0\times10^6\,\mathrm{s^{-1}}$, $B_{\rm fit}=2.5\times10^{-11}\,\mathrm{cm^3/s}$ and $C_{\rm fit}=4.8\times10^{-31}\,\mathrm{cm^6/s}$. The fitted $B$ is 25\% above the radiative one, yet the largest misfit is only about 0.01\% of the rate. The quality of the fit gives no warning. If the Auger channel is moved to the fast step alone, with $T_n=0$ and $T_p=5\times10^{-29}\,\mathrm{cm^6/s}$, the fit returns $2.00\times10^{-11}\,\mathrm{cm^3/s}$, the radiative value.

\section{The cost in inferred efficiency}

The true internal efficiency is
\begin{equation}
\eta=\frac{Bn^2}{An+B_{\rm fit}n^2+C_{\rm fit}n^3}
=\frac{B}{B_{\rm fit}+A/n+C_{\rm fit}n}.
\end{equation}
The sum $A/n+C_{\rm fit}n$ is smallest where its derivative vanishes, at $n=\sqrt{A/C_{\rm fit}}$, and there equals $2\sqrt{AC_{\rm fit}}$. With the predicted coefficients the peak lies at $1.45\times10^{18}\,\mathrm{cm^{-3}}$. The contributions to the denominator, in $10^{-12}\,\mathrm{cm^3/s}$, are
\begin{equation}
\underbrace{20.0}_{\text{radiative}}+\underbrace{5.0}_{\text{trap, quadratic}}+\underbrace{0.7}_{\text{linear}}+\underbrace{0.7}_{\text{cubic}}=26.4 .
\end{equation}
The hidden term is the largest loss at the peak, and the true efficiency is $20.0/26.4=76\%$.

Now let the light $L=sBn^2$ be measured with an unknown but constant scale $s$, while the generation rate $G$ is known. Substituting $n=\sqrt{L/(sB)}$ in the steady balance gives
\begin{equation}
G=\frac{A}{\sqrt{sB}}L^{1/2}+\frac{B_{\rm fit}}{sB}L+\frac{C_{\rm fit}}{(sB)^{3/2}}L^{3/2}.
\end{equation}
If the whole term linear in $L$ is taken as radiative, the inferred peak efficiency is $B_{\rm fit}/(B_{\rm fit}+2\sqrt{AC_{\rm fit}})=25.0/26.4=95\%$. As long as $B$ is constant, the shape of the curve cannot reveal the error, because $s$ absorbs the ratio $B/B_{\rm fit}$. An absolute internal photon yield can; a yield measured outside the sample must first be corrected for the fraction of light that escapes.

A series of samples offers a second way out, provided that $n$ is known or that $s$ is the same in all samples. If one trap species supplies the linear loss and only $N$ varies, eliminating $N$ gives
\begin{equation}
B_{\rm fit}=B+\frac{k\sigma_0}{C_nC_p}\,A .
\end{equation}
Fits to a synthetic series recover the intercept $2.00\times10^{-11}\,\mathrm{cm^3/s}$ and the slope $5.0\times10^{-18}\,\mathrm{cm^3}$. A linear loss $A_0$ from another source, equal in all samples, would lower the intercept by $A_0$ times the slope.

\section{Weighing what the model leaves out}

\paragraph{Band filling.} Take one isotropic parabolic band per carrier, with an electron mass of 0.2 and a hole mass of 1.8 free-electron masses. With Fermi statistics and momentum-conserving transitions, the radiative coefficient at $10^{19}\,\mathrm{cm^{-3}}$ then falls to 0.83 of its dilute value. Spread over that density, the drop acts like a negative cubic coefficient of about $0.17\times2\times10^{-11}/10^{19}=3.4\times10^{-31}\,\mathrm{cm^6/s}$. In fits against $n$, the cubic coefficient indeed falls to $1.6\times10^{-31}$ without traps and $1.4\times10^{-31}\,\mathrm{cm^6/s}$ with them. The fitted $B$ remains $1.99\times10^{-11}$ and $2.49\times10^{-11}\,\mathrm{cm^3/s}$, so the hidden term survives, while $C_{\rm fit}$ is no longer a measure of band Auger recombination. The size of the drop depends on the band model: a hole mass of 1.0 instead of 1.8 would give a factor of 0.72 instead of 0.83.

For Auger capture with an electron as partner, a sum over two occupied electron states, with a constant matrix element and a parabolic final band, gives a capture rate per empty trap that grows as $n^{2.003}$ between $10^{17}$ and $10^{19}\,\mathrm{cm^{-3}}$. In this estimate the capture coefficient rises by 1.4\%; a matrix element that depends on wave number can reverse the sign of so small a change.

\paragraph{Temperature.} At $400\,\mathrm K$ the dilute radiative coefficient is 0.65 of its $300\,\mathrm K$ value. With $k$ held fixed, the hidden share of the quadratic term rises from 20\% to 28\%.

\paragraph{Emission and screening.} The larger emission density, $p_1$, is $2\times10^6\,\mathrm{cm^{-3}}$, or twice that if the filled trap has two spin states; either value is negligible here. Electron capture releases $1.9\,\mathrm{eV}$, far above the plasma energy of $0.12\,\mathrm{eV}$ at $10^{19}\,\mathrm{cm^{-3}}$. At long wavelengths the free carriers multiply the dielectric function by one minus the squared ratio of plasma energy to released energy. If the rate varies as the inverse square of the dielectric function, this form gives a change of about $2(0.118/1.90)^2\simeq0.8\%$. It is only a guide to the size: an electron excited by $1.9\,\mathrm{eV}$ takes up a wave number near $3\,\mathrm{nm^{-1}}$ in a parabolic band, which is not a long wavelength. The Lindhard response at such wave numbers gives changes of either sign, up to about 2\%.

\paragraph{Trap charge.} Suppose the empty trap is positive instead of neutral, and keep the capture coefficients unchanged, although attraction would raise those for electrons. Then $n\simeq p+N$. The radiative rate $Bnp$ then gains a linear term $BNp$, which adds $BN=2\times10^6\,\mathrm{s^{-1}}$ to $A$. The trap loss also changes, since $n$ no longer falls in proportion to $p$. With $T_n$ divided 3:2 between electrons and holes as the carrier that takes the energy, and $T_p$ divided equally, a fit against $p$ gives $A=4.8\times10^6\,\mathrm{s^{-1}}$ and $B_{\rm fit}=2.4\times10^{-11}\,\mathrm{cm^3/s}$, with a misfit of up to 5\%. Other divisions of $T_n$ move $A$ between $4.3$ and $5.1\times10^6\,\mathrm{s^{-1}}$ and $B_{\rm fit}$ by about 1\%. Without any Auger capture the same fit gives $B_{\rm fit}=1.9\times10^{-11}\,\mathrm{cm^3/s}$ and again a misfit of 5\%. The excess in $B$ thus remains, and the strain in the fit comes from the trap charge; it does not point to the hidden term.

\paragraph{Real layers.} The trap density chosen is that of a defect-rich layer, and $T_n$ is an assumed value, not one established for an identified defect. The hidden term equals $B$ at $N=4\times10^{17}\,\mathrm{cm^{-3}}$; at $10^{16}\,\mathrm{cm^{-3}}$, with the same coefficients, it is 2.5\% of $B$. Polar wells break the assumption of a field-free layer: the field separates electrons from holes and lowers $B$. If $B$ fell tenfold with $k$ unchanged, the hidden share would be $5.0/(2.0+5.0)\simeq71\%$. This is an illustration, since the field would also alter $k$. Carrier escape, alloy localization and electron--hole Coulomb enhancement are not sized here. The program lists the values used.

\section*{Computed results}
\begin{verbatim}
Gap 2.7 eV; trap above valence band 0.8 eV; T 300 K
Masses (free-electron masses): electron 0.2, hole 1.8
High-frequency dielectric constant: 5.5
Radiative B: 2.00e-11 cm3/s; band Auger C: 5.00e-31 cm6/s
Trap density N: 1.00e+17 cm^-3
Multiphonon capture Cn, Cp: 1.0e-11, 1.0e-08 cm3/s
Auger capture Tn, Tp: 5.0e-29, 1.0e-29 cm6/s
Event integration vs closed rate, worst: 8.9e-15
Event integration vs n=p formula, worst: 0.02 %
Density where Tn*n = Cn: 2.00e+17 cm^-3
Density (Cn+Cp)/(Tn+Tp): 1.67e+20 cm^-3
n=1e+17 cm^-3: trap-loss exponent 1.333, share of total 42.8 %
n=1e+18 cm^-3: trap-loss exponent 1.828, share of total 22.5 %
n=1e+19 cm^-3: trap-loss exponent 1.934, share of total 16.3 %
Formal limit exponent, both steps Auger: 1.999
Formal limit exponent, Tp=0: 1.000
k in working range: 4.990e-29 cm6/s; formal limit: 8.333e-30 cm6/s
Hidden quadratic term N*k: 4.990e-12 cm3/s
Predicted A 9.990e+05 1/s, B 2.499e-11 cm3/s, C 4.751e-31 cm6/s
Fitted A 9.993e+05 1/s, B 2.499e-11 cm3/s, C 4.764e-31 cm6/s
Predicted shift of C: -2.49e-32 cm6/s
Largest fit misfit: 0.009 %
Fitted B above radiative B: 24.9 %
Fitted B, Auger only in fast step: 2.000e-11 cm3/s
Trap density where N*k = B: 4.01e+17 cm^-3
Density at peak efficiency: 1.45e+18 cm^-3
Peak efficiency: true 75.8 %, inferred 94.8 %
Sample series: intercept 2.000e-11 cm3/s
Sample series: slope 4.992e-18, predicted 4.995e-18 cm3
Radiative B factor at 1e19 cm^-3 (degeneracy): 0.831
Degenerate fit B: with traps 2.488e-11, without 1.990e-11 cm3/s
Degenerate fit C: with traps 1.352e-31, without 1.573e-31 cm6/s
Degenerate fit misfit with traps: 0.53 %
Auger capture power from state sum, 1e17-1e19: 2.0030
Auger capture coefficient change over range: 1.40 %
Radiative B factor, 400 K vs 300 K: 0.650
Hidden share of quadratic term: 20.0 % at 300 K, 27.8 % at 400 K (k fixed)
Emission densities: n1 2.7e-14, p1 2.2e+06 cm^-3
Energy released by electron capture: 1.90 eV
Plasma energy at 1e19 cm^-3: 0.118 eV
Screening correction estimate: 0.77 %
Donor-like trap: fitted A 4.80e+06 1/s, B 2.394e-11 cm3/s
Donor-like trap: fitted C 6.26e-31 cm6/s, misfit 5.1 %
\end{verbatim}
